# Ion latch-up cross-section of a well strip between taps

## 1. Model and result

A neutron reaction in a memory chip sets a silicon nucleus in motion. This recoil ion frees electron–hole pairs, and the charge collected by a well leaves through the well taps. The ohmic drop on the way forward-biases the source junctions in the well. Wanted: the area within which an ion of given linear energy transfer (LET) starts latch-up.

**Conventions.**

- The well is a strip $0\le x\le L$ of width $w$, with a tap at each end. The ion strikes at $x_0$. Reduced positions are $\xi=x/L$ and $\xi_0=x_0/L$.
- $V$ is the departure of the well potential from the tap potential. It is counted positive in the direction that forward-biases the source junctions: upward in a p-well, downward in an n-well. Currents are signed to match, so the ion current $I$ is positive.
- $\Lambda$ is the LET, the energy lost per unit path length. It is not divided by the mass density.
- The cross-section $\sigma$ is the mean number of latch-ups of one strip divided by the ion fluence.

**Premises.**

- **P1, uniform line.** The strip is a one-dimensional ohmic conductor with constant resistance per length $R'$. Below turn-on, no conduction current leaks through its junctions.
- **P2, ideal taps.** $V=0$ at $x=0$ and at $x=L$.
- **P3, local current.** The ion current enters at the single point $x_0$. It is constant for a time $T$ and zero before and after.
- **P4, proportionality.** $I=\kappa\Lambda$, with $\kappa$ independent of $x_0$, $\Lambda$ and $V$.
- **P5, fixed turn-on.** Source junctions lie all along the strip. Latch-up occurs if and only if $V$ reaches a fixed value $V_{\rm on}$ somewhere. The parasitic thyristor is thus taken to have enough loop gain and supply voltage to latch once triggered.
- **P6, uniform strikes.** Ions arrive one at a time, normal to the surface and uniformly over the area. An ion outside the rectangle $wL$ injects nothing.
- **P7, quasi-static response.** The potential takes the steady value that belongs to the current $I$.

To fix $\kappa$, let the LET be constant over a collection length $\ell$, and let each pair cost an energy $E_p$. The track frees $\Lambda\ell/E_p$ pairs there. Each delivers one elementary charge $q$ to the well within the time $T$, so

$$I=\kappa\Lambda,\qquad \kappa=\frac{q\,\ell}{E_p\,T}.\tag{1}$$

By P1 the strip is linear until $V$ first reaches $V_{\rm on}$. The linear solution therefore decides whether turn-on happens.

**Result.** The threshold current and the threshold LET are

$$I_{\rm th}=\frac{4V_{\rm on}}{R'L},\qquad \Lambda_{\rm th}=\frac{4V_{\rm on}}{\kappa R'L}.\tag{2}$$

The sensitive fraction $f$ of the length, and the cross-section, are

$$f(\Lambda)=\sqrt{1-\frac{\Lambda_{\rm th}}{\Lambda}},\qquad \sigma=wL\,f(\Lambda)\qquad(\Lambda\ge\Lambda_{\rm th}).\tag{3}$$

Both vanish for $\Lambda<\Lambda_{\rm th}$.

## 2. Route 1: steady circuit equation in real space

Method: solve for the steady potential on each side of the strike, match the two pieces, and find the ends of the sensitive interval as roots of a quadratic.

**Step 1: the equation.** Let $J(x)$ be the current along the strip in the $+x$ direction. Ohm's law and steady charge conservation read

$$J=-\frac{1}{R'}\frac{dV}{dx},\qquad \frac{dJ}{dx}=I\,\delta(x-x_0).$$

Eliminate $J$:

$$\frac{d^2V}{dx^2}=-R'I\,\delta(x-x_0),\qquad V(0)=V(L)=0.\tag{4}$$

**Step 2: the two pieces.** Away from $x_0$ the second derivative vanishes, so $V$ is linear. With the tap conditions,

$$V=A_1\,x\quad(x\le x_0),\qquad V=A_2\,(L-x)\quad(x\ge x_0).$$

**Step 3: matching.** The current $J$ is finite, so $V$ is continuous at $x_0$. Integrating (4) across $x_0$ shows that the slope drops there by $R'I$. Hence

$$A_1x_0=A_2(L-x_0),\qquad A_1+A_2=R'I.$$

The solution is $A_1=R'I(L-x_0)/L$ and $A_2=R'Ix_0/L$. The left tap takes the current $I(L-x_0)/L$ and the right tap takes $Ix_0/L$. The two add up to $I$.

**Step 4: the peak.** Both $A_1$ and $A_2$ are positive. The profile is a triangle with its apex at the strike:

$$V_{\rm pk}=V(x_0)=IR'\,\frac{x_0(L-x_0)}{L}.\tag{5}$$

The factor that multiplies $I$ is the resistance of the two arms, $R'x_0$ and $R'(L-x_0)$, in parallel. By P5 the strike latches the strip when $V_{\rm pk}\ge V_{\rm on}$.

**Step 5: the threshold.** Complete the square:

$$x_0(L-x_0)=\frac{L^2}{4}-\left(x_0-\frac L2\right)^2.$$

The peak is highest for a strike at the centre, where it equals $IR'L/4$. The smallest current that can latch the strip therefore obeys $I_{\rm th}R'L/4=V_{\rm on}$. With P4 this is (2).

**Step 6: the sensitive interval.** Insert (5) in $V_{\rm pk}\ge V_{\rm on}$ and use $V_{\rm on}=I_{\rm th}R'L/4$:

$$x_0^2-Lx_0+\frac{L^2}{4}\,\frac{I_{\rm th}}{I}\le0.$$

For $I<I_{\rm th}$ the discriminant is negative and no position qualifies. For $I\ge I_{\rm th}$ the inequality holds between the roots

$$x_\pm=\frac L2\left(1\pm\sqrt{1-\frac{I_{\rm th}}{I}}\right).\tag{6}$$

Both roots lie inside the strip. The sensitive fraction is

$$f=\frac{x_+-x_-}{L}=\sqrt{1-\frac{I_{\rm th}}{I}}.$$

**Step 7: the cross-section.** By P4, $I_{\rm th}/I=\Lambda_{\rm th}/\Lambda$. By P6, the mean number of latching strikes is the fluence times the area $w(x_+-x_-)$. This gives (3).

**Consequences.**

- The sensitive interval opens at the centre and grows symmetrically toward the taps.
- Just above threshold $f\simeq\sqrt{(\Lambda-\Lambda_{\rm th})/\Lambda_{\rm th}}$, so the curve starts with a vertical tangent.
- Half the length is sensitive at $\Lambda=\tfrac43\Lambda_{\rm th}$.
- For $I\gg I_{\rm th}$, expanding the root in (6) gives $x_-\simeq V_{\rm on}/(IR')$. This is the length protected by each tap. It is independent of $L$ and shrinks to zero as $I$ grows, so $\sigma$ approaches $wL$ from below.
- Above threshold, $\sigma^2$ is linear in $1/\Lambda$. The line meets the vertical axis at $(wL)^2$ and the horizontal axis at $1/\Lambda_{\rm th}$.

## 3. Route 2: charging of the normal modes

Method: follow the strip in time, mode by mode, and bound the highest potential it reaches. Then count the latching strikes as a probability. Nothing is taken from Route 1, and P7 is obtained as a limit.

One more premise is needed.

- **P8, linear capacitance.** The strip has a constant capacitance per length $C'$ to a conductor at fixed potential. It starts from $V=0$ when the pulse begins at $t=0$.

**Step 1: the equation.** The charge per length is $C'V$. It grows through the injected current and through the net ohmic inflow along the strip. During the pulse,

$$C'\frac{\partial V}{\partial t}=\frac{1}{R'}\frac{\partial^2V}{\partial x^2}+I\,\delta(x-x_0).\tag{7}$$

This is a diffusion equation with diffusivity $D=1/(R'C')$.

**Step 2: the modes.** The functions $\sin n\pi\xi$, with $n=1,2,\dots$, vanish at both taps and form a complete set. Write

$$V(x,t)=\sum_{n=1}^\infty a_n(t)\sin n\pi\xi.$$

Multiply (7) by $\sin n\pi\xi$ and integrate over the strip. Different modes are orthogonal, and each has $\int_0^L\sin^2 n\pi\xi\,dx=L/2$. Therefore

$$\frac{da_n}{dt}+\frac{n^2}{\tau}\,a_n=\frac{2I}{C'L}\sin n\pi\xi_0,\qquad \tau=\frac{R'C'L^2}{\pi^2}.\tag{8}$$

Mode $n$ relaxes with the time constant $\tau/n^2$. The slowest has the time constant $\tau$.

**Step 3: the transient.** Solve (8) with $a_n(0)=0$ and use $\tau/C'=R'L^2/\pi^2$. For $0\le t\le T$,

$$V(x,t)=\frac{2IR'L}{\pi^2}\sum_{n=1}^\infty\frac{\sin n\pi\xi\,\sin n\pi\xi_0}{n^2}\left(1-e^{-n^2t/\tau}\right).\tag{9}$$

If the current stayed on, the potential would tend to

$$V_\infty(x)=IR'L\,S(\xi,\xi_0),\qquad S(a,b)=\frac{2}{\pi^2}\sum_{n=1}^\infty\frac{\sin n\pi a\,\sin n\pi b}{n^2}.$$

**Step 4: the sum.** On $0<u<1$ define a step function $g_a(u)$, equal to $1-a$ for $u<a$ and to $-a$ for $u>a$. Its mean is zero. Its cosine coefficients are

$$c_n(a)=2\int_0^1g_a(u)\cos n\pi u\,du=\frac{2\sin n\pi a}{n\pi}.$$

Parseval's theorem for two square-integrable functions of zero mean gives

$$\int_0^1g_a\,g_b\,du=\frac12\sum_{n=1}^\infty c_n(a)\,c_n(b)=S(a,b).$$

The left side can be integrated directly. Each $g_a$ is the indicator function of $u<a$ minus the constant $a$, so the integral is $\min(a,b)-ab-ab+ab$. Hence

$$S(a,b)=\min(a,b)-ab.\tag{10}$$

For $\xi\le\xi_0$ this gives $S=\xi(1-\xi_0)$, and for $\xi\ge\xi_0$ it gives $S=\xi_0(1-\xi)$. Neither exceeds the value at $\xi=\xi_0$. The largest limiting potential is

$$V_*=IR'L\,\xi_0(1-\xi_0).\tag{11}$$

**Step 5: upper bound.** Introduce the diffusion kernel of the strip,

$$K(x,x_0,t)=\frac2L\sum_{n=1}^\infty\sin n\pi\xi\,\sin n\pi\xi_0\;e^{-n^2t/\tau}.$$

It solves the source-free equation, starts as $\delta(x-x_0)$ and vanishes at the taps. By the maximum principle for the diffusion equation, $K\ge0$. Superposing the charges injected at earlier times gives, during and after the pulse,

$$V(x,t)=\frac{I}{C'}\int_{\max(0,\,t-T)}^{t}K(x,x_0,t')\,dt'.\tag{12}$$

For $t\le T$, termwise integration returns (9). Extending the range of integration to $0<t'<\infty$ cannot lower the integral, and turns it into $V_\infty(x)$. So $V(x,t)\le V_\infty(x)\le V_*$ at every place and time.

**Step 6: lower bound.** Put $x=x_0$ and $t=T$ in (9). Every term then carries $\sin^2n\pi\xi_0$ and is non-negative. Every bracket is at least $1-e^{-T/\tau}$. Hence $V(x_0,T)\ge(1-e^{-T/\tau})V_*$.

Let $V_{\max}$ be the highest potential reached anywhere at any time. The two bounds give

$$(1-\eta)\,V_*\le V_{\max}\le V_*,\qquad \eta=e^{-T/\tau}.\tag{13}$$

As $\tau/T\to0$ at fixed current, the bounds meet and $V_{\max}\to V_*$. This limit is P7.

**Step 7: a critical LET for each position.** In that limit, set $V_*=V_{\rm on}$ and $I=\kappa\Lambda$ in (11). A strike at $\xi_0$ latches when its LET is at least

$$\Lambda_c(\xi_0)=\frac{V_{\rm on}}{\kappa R'L\,\xi_0(1-\xi_0)}.\tag{14}$$

Label the position by an angle, $\xi_0=\sin^2(\theta/2)$ with $0\le\theta\le\pi$. Then $4\xi_0(1-\xi_0)=\sin^2\theta$, and

$$\Lambda_c=\frac{4V_{\rm on}}{\kappa R'L}\,\frac{1}{\sin^2\theta}.$$

The least value, at $\theta=\pi/2$, is $\Lambda_{\rm th}$ of (2). The current that belongs to it is $\kappa\Lambda_{\rm th}=4V_{\rm on}/(R'L)$.

**Step 8: the probability.** By P6, $\xi_0$ is uniformly distributed. The angle therefore has the probability element $d\xi_0=\tfrac12\sin\theta\,d\theta$. For $\Lambda\ge\Lambda_{\rm th}$ define $\theta_1\le\pi/2$ by $\sin^2\theta_1=\Lambda_{\rm th}/\Lambda$. The condition $\Lambda_c\le\Lambda$ becomes $\theta_1\le\theta\le\pi-\theta_1$, with probability

$$f=\int_{\theta_1}^{\pi-\theta_1}\tfrac12\sin\theta\,d\theta=\cos\theta_1=\sqrt{1-\frac{\Lambda_{\rm th}}{\Lambda}}.$$

The mean number of strikes on the strip is the fluence times $wL$, and each latches with probability $f$. This is (3) again. The curve $\sigma/(wL)$ is thus the cumulative distribution of the critical LET over the strike positions.

## 4. What each route assumes

Both routes use P1 to P6. They differ in how they treat time and in where the geometry enters.

| Item | Route 1 | Route 2 |
|---|---|---|
| Time dependence | absent, by P7 | followed through the pulse |
| Capacitance | does not enter | constant $C'$, by P8 |
| Initial state | does not enter | $V=0$ |
| Uniform $R'$ | makes the two pieces linear in $x$ | with uniform $C'$, makes the modes sines |
| Ideal taps | fix the ends of the two pieces | select the sine modes |
| Place of the peak | apex of the triangle | from $K\ge0$ and (10) |
| Theorems | Ohm's law, charge conservation | the same, with completeness, Parseval's theorem and the maximum principle |
| Counting | length between two roots | probability over strike positions |

### Shared premises

P4 serves to convert current to LET. If the current is some other increasing function $I(\Lambda)$, independent of position, both routes still give $f=\sqrt{1-I_{\rm th}/I(\Lambda)}$.

P5 turns a statement about the potential into one about latch-up. Neither route derives it. Without the premise that turn-on leads to latching, (3) is the cross-section for turning on a junction.

### Route 1: the role of the geometry

Route 1 takes P7 as given and cannot test it, since (4) contains no time. It does show what P1 and P2 contribute.

**Non-uniform strip.** Use as coordinate the resistance from the left tap, $\rho(x)=\int_0^xR'(x')\,dx'$, with $\rho(L)=R_{\rm tot}$. Then $J=-dV/d\rho$, and Steps 2 to 6 repeat in the variable $\rho$:

$$V_{\rm pk}=I\,\frac{\rho_0\,(R_{\rm tot}-\rho_0)}{R_{\rm tot}},\qquad I_{\rm th}=\frac{4V_{\rm on}}{R_{\rm tot}},$$

where $\rho_0=\rho(x_0)$. The square root now gives the sensitive fraction of the resistance. Uniformity is what makes it a fraction of the length.

**Resistive taps.** Let each end be joined to the supply through a resistance $R_t$, with no other current path. This is the same circuit as a strip lengthened by $R_t/R'$ at each end, with total length $L_e=L+2R_t/R'$. Its threshold is $\Lambda_e=\Lambda_{\rm th}L/L_e$. Strikes still fall on the middle length $L$, so for $\Lambda\ge\Lambda_e$

$$f_t=\min\left(1,\ \frac{L_e}{L}\sqrt{1-\frac{\Lambda_e}{\Lambda}}\right).\tag{15}$$

Tap resistance lowers the threshold and lets the whole strip become sensitive at a finite LET. For $R_t=0$, (15) reduces to (3).

**One tap.** Let the end $x=L$ be open. All the current flows to $x=0$, and $V_{\rm pk}=IR'x_0$. The threshold current is $I_1=V_{\rm on}/(R'L)$, a quarter of that in (2). Strikes with $x_0\ge LI_1/I$ latch, so the sensitive fraction is $1-I_1/I$. The onset is now linear. The square root in (3) comes from the parabolic maximum of (5), which lies between two taps.

### Route 2: the role of the pulse length

Route 2 needs P8 and in return replaces P7 by an inequality.

**Finite pulse.** By (13), a strike latches if $(1-\eta)\Lambda\ge\Lambda_c$, and it does not latch if $\Lambda<\Lambda_c$. The sensitive fraction $f_T$ for a pulse of length $T$ therefore obeys

$$f\big((1-\eta)\Lambda\big)\le f_T(\Lambda)\le f(\Lambda).\tag{16}$$

The threshold lies between $\Lambda_{\rm th}$ and $\Lambda_{\rm th}/(1-\eta)$. Under P1 to P6 and P8, (3) is an upper bound for every pulse length, and it is approached for $T\gg\tau$. Since $\tau\propto L^2$, this condition tightens as the taps move apart.

**A floor for the threshold.** The kernel of an infinite line is a Gaussian of height $(4\pi Dt)^{-1/2}$. It has the same initial value as $K$ and is positive at the taps. By the maximum principle it bounds $K$ from above. The height falls with time, and the range of integration in (12) is no longer than $T$. Hence

$$V_{\max}\le\frac{I}{C'}\int_0^T\frac{dt}{\sqrt{4\pi Dt}}=I\sqrt{\frac{R'T}{\pi C'}}.$$

Whatever the tap spacing, latch-up needs a current of at least

$$I_{\min}=V_{\rm on}\sqrt{\frac{\pi C'}{R'T}}=I_{\rm th}\sqrt{\frac{\pi^3\tau}{16\,T}}.\tag{17}$$

For $T<\pi^3\tau/16$ this floor exceeds $I_{\rm th}$, and (2) underestimates the threshold.

## 5. Silicon recoils in a model memory

### One strip

Two compiled values for silicon at 300 K are used: the band gap $E_g$ = 1.12 eV (Wing 2021) and the static dielectric constant $\varepsilon_r$ = 11.7 (Ioffe Institute). The following parameters are assumed, so all results below are the model's.

| Assumed parameter | Value |
|---|---|
| Well sheet resistance $R_s$ | 500 Ω |
| Strip width $w$ | 0.5 µm |
| Turn-on voltage $V_{\rm on}$ | 0.7 V |
| Collection length $\ell$ | 1 µm |
| Pulse length $T$ | 200 ps |
| Pair energy in units of the gap, $E_p/E_g$ | 3 |
| Fixed depletion depth $d$ under the well | 0.2 µm |

Take $R'=R_s/w$ and the parallel-plate capacitance $C'=\varepsilon_r\varepsilon_0w/d$. Then $R'$ = 1000 Ω/µm and $C'$ = 2.59 × 10⁻¹⁰ F/m. The pair energy is 3.36 eV.

For a tap spacing of 20 µm, (2) gives a threshold current of 0.140 mA. With (1), the threshold LET is 0.587 MeV/µm. The slowest mode has $\tau$ = 10.5 ps, so the parameter of the bounds (16) is $\eta$ = 5.3 × 10⁻⁹.

A recoil with an LET of 1 MeV/µm injects 0.238 mA. By (6) it latches the strip between 3.58 µm and 16.4 µm from the left tap. The sensitive fraction is 0.642. The cross-section is 6.42 µm², out of a strip area of 10 µm².

With an assumed tap resistance of 1000 Ω at each end, (15) lowers the threshold to 0.534 MeV/µm. The sensitive fraction for the same recoil rises to 0.751. The taps are ideal again in what follows.

### Average over the recoils

Treat every recoil as a track that obeys P3, P4 and P6. Assume that the LET has a probability density falling linearly to zero at a maximum $\Lambda_m$:

$$p(\Lambda)=\frac{2}{\Lambda_m}\left(1-\frac{\Lambda}{\Lambda_m}\right),\qquad 0\le\Lambda\le\Lambda_m.$$

In this range, the probability that a recoil exceeds $\Lambda$ is $(1-\Lambda/\Lambda_m)^2$. Define

$$r=\frac{\Lambda_{\rm th}}{\Lambda_m}=\frac{L_c}{L},\qquad L_c=\frac{4V_{\rm on}}{\kappa R'\Lambda_m}.\tag{18}$$

For $L\le L_c$ no recoil exceeds the threshold, and the latch-up rate is zero. By the upper bound in (16), this holds for any value of $\tau/T$.

For $L>L_c$ the latching probability per recoil is $\bar f=\int p\,f\,d\Lambda$. It equals the probability that $\Lambda$ exceeds $\Lambda_c$, averaged over the position. The variable $y=|2\xi_0-1|$ is uniform between 0 and 1, and (14) reads $\Lambda_c=\Lambda_{\rm th}/(1-y^2)$. This stays below $\Lambda_m$ for $y<s$, where $s=\sqrt{1-r}$. So

$$\bar f=\int_0^s\left(1-\frac{r}{1-y^2}\right)^2dy.$$

Expand the square and use

$$\int_0^s\frac{dy}{1-y^2}=\operatorname{artanh}s,\qquad \int_0^s\frac{dy}{(1-y^2)^2}=\frac{s}{2r}+\frac12\operatorname{artanh}s.$$

The result is

$$\bar f=s\left(1+\frac r2\right)-\frac{r(4-r)}{2}\operatorname{artanh}s.\tag{19}$$

The integrand can also be written $(s^2-y^2)^2/(1-y^2)^2$. As $s\to0$ its denominator tends to 1, so $\bar f\simeq\tfrac{8}{15}s^5$. The rate therefore sets in as $(1-L_c/L)^{5/2}$ when the spacing passes $L_c$.

### Rate against tap spacing

Let $\Phi$ be the neutron flux and $P$ the probability that a neutron crossing the well area yields one such recoil. Let the strips have a total area $A$, the same for every tap spacing. With the memory restored after each event, the latch-up rate is

$$\Gamma=\Phi\,P\,A\,\bar f.\tag{20}$$

Assume $\Lambda_m$ = 3 MeV/µm, a terrestrial flux $\Phi$ = 0.004 cm⁻² s⁻¹, $P$ = 2 × 10⁻⁶ and $A$ = 0.1 cm². Then (18) gives $L_c$ = 3.91 µm. The table lists the rate in FIT, that is, events per $10^9$ hours.

| $L$ (µm) | $\Lambda_{\rm th}$ (MeV/µm) | $\tau$ (ps) | $\bar f$ | $\Gamma$ (FIT) |
|---|---|---|---|---|
| 5 | 2.35 | 0.656 | 0.0125 | 36.1 |
| 10 | 1.17 | 2.62 | 0.194 | 559 |
| 20 | 0.587 | 10.5 | 0.443 | 1270 |
| 40 | 0.294 | 42.0 | 0.647 | 1860 |

The bounds (16) hold at each LET, so they carry over to the average. The lower bound is (19) with $r$ replaced by $r/(1-\eta)$. The longest strip has the largest $\eta$, namely 0.0085. Its latching probability for the finite pulse lies between 0.645 and 0.647.

Halving the spacing from 20 µm to 10 µm doubles the threshold LET and divides the model's rate by 2.28. Halving it again, to 5 µm, brings the threshold closer to $\Lambda_m$ and divides the rate by a further 15.5.